# Atomic polar tensors and infrared intensities from Hartree–Fock theory: verification in Python

```python
"""Atomic polar tensors (APT) P[A,alpha,beta] = d mu_beta / d R_{A alpha} in RHF.
Tested: CPHF density responses, the gradient, route A (geometry response) and
route B (field response) against finite differences of energy, dipole and
gradient; the sum rule sum_A P = Q*1 and its failure for a space-fixed basis;
the double-harmonic IR intensity of CO.  Hartree atomic units."""
import copy
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, expm
from scipy.integrate import quad
from scipy.optimize import brentq
from pyscf import gto
from pyscf.scf.hf import init_guess_by_minao

ZERO, EYE = np.zeros(3), np.eye(3)

class Ints:
    """AO integrals at one geometry (basis centred on the atoms)."""
    def __init__(self, sym, xyz, charge):
        m = gto.M(atom=[(s, tuple(c)) for s, c in zip(sym, xyz)], unit='Bohr',
                  basis='6-31g', charge=charge, verbose=0)
        self.mol, self.S, self.T = m, m.intor('int1e_ovlp'), m.intor('int1e_kin')
        self.h0 = self.T + m.intor('int1e_nuc')
        self.r, self.eri = m.intor('int1e_r'), m.intor('int2e')
        self.Z, self.R = m.atom_charges().astype(float), m.atom_coords()
        self.no, self.vnn = m.nelectron // 2, m.energy_nuc()

def G(eri, D):
    return np.einsum('pqrs,rs->pq', eri, D) - 0.5 * np.einsum('prqs,rs->pq', eri, D)

def hessian(I, C, eps):
    o, v = C[:, :I.no], C[:, I.no:]
    vovo = np.einsum('pqrs,pa,qi,rb,sj->aibj', I.eri, v, o, v, o, optimize=True)
    vvoo = np.einsum('pqrs,pa,qb,ri,sj->aibj', I.eri, v, v, o, o, optimize=True)
    n = v.shape[1] * I.no
    A = (4 * vovo - vvoo - vovo.transpose(0, 3, 2, 1)).reshape(n, n)
    return A + np.diag((eps[I.no:, None] - eps[None, :I.no]).ravel())

def solve(I, field=ZERO, C0=None):
    """RHF in a field: DIIS (or a given guess), then Newton until F_ai < 1e-11."""
    h, no = I.h0 + np.einsum('b,bpq->pq', field, I.r), I.no
    if C0 is None:
        D, Fs, es = np.asarray(init_guess_by_minao(I.mol)), [], []
        for it in range(100):
            F = h + G(I.eri, D)
            e = F @ D @ I.S - I.S @ D @ F
            if it > 0:
                if abs(e).max() < 1e-5:
                    break
                Fs, es = (Fs + [F])[-8:], (es + [e.ravel()])[-8:]
                n = len(Fs)
                M = np.ones((n + 1, n + 1)); M[n, n] = 0
                b = np.array(es) @ np.array(es).T
                M[:n, :n] = b / b.diagonal().max()
                c = np.linalg.lstsq(M, np.eye(n + 1)[n], rcond=None)[0][:n]
                F = sum(ci * Fi for ci, Fi in zip(c, Fs))
            C = eigh(F, I.S)[1]
            D = 2 * C[:, :no] @ C[:, :no].T
    else:
        w, u = np.linalg.eigh(C0.T @ I.S @ C0)
        C = C0 @ (u / np.sqrt(w)) @ u.T
    for it in range(30):
        D = 2 * C[:, :no] @ C[:, :no].T
        F = h + G(I.eri, D)
        eo, uo = np.linalg.eigh(C[:, :no].T @ F @ C[:, :no])
        ev, uv = np.linalg.eigh(C[:, no:].T @ F @ C[:, no:])
        C, eps = np.hstack([C[:, :no] @ uo, C[:, no:] @ uv]), np.r_[eo, ev]
        g = C[:, no:].T @ F @ C[:, :no]
        if abs(g).max() < 1e-11:
            break
        U = -np.linalg.solve(hessian(I, C, eps), g.ravel()).reshape(g.shape)
        K = np.zeros_like(F); K[no:, :no] = U; K[:no, no:] = -U.T
        C = C @ expm(K)
    else:
        raise RuntimeError('SCF not converged')
    E = 0.5 * np.sum(D * (h + F)) + I.vnn - field @ (I.Z @ I.R)
    mu = I.Z @ I.R - np.einsum('bpq,pq->b', I.r, D)
    return dict(E=E, C=C, eps=eps, D=D, F=F, mu=mu)

def skeleton(I):
    """Derivative integrals at fixed coefficients, x = 3*A + alpha."""
    m, n = I.mol, I.S.shape[0]
    ips, iph = m.intor('int1e_ipovlp'), m.intor('int1e_ipkin') + m.intor('int1e_ipnuc')
    irp, ip1 = m.intor('int1e_irp').reshape(3, 3, n, n), m.intor('int2e_ip1')
    k = dict(S=[], h=[], hop=[], r=[], eri=[], vnn=[], nuc=[])
    for A, (_, _, p0, p1) in enumerate(m.aoslice_by_atom()):
        with m.with_rinv_origin(I.R[A]):
            op = -I.Z[A] * m.intor('int1e_iprinv')
        w = np.zeros(n); w[p0:p1] = -1.0          # d chi/dR = -grad chi on atom A
        for a in range(3):
            t = w[:, None] * ips[a]; k['S'].append(t + t.T)
            k['hop'].append(op[a] + op[a].T)
            t = w[:, None] * iph[a]; k['h'].append(t + t.T + k['hop'][-1])
            t = irp[:, a] * w; k['r'].append(t + t.transpose(0, 2, 1))
            t = w[:, None, None, None] * ip1[a]; t = t + t.transpose(1, 0, 2, 3)
            k['eri'].append(t + t.transpose(2, 3, 0, 1))
            k['vnn'].append(sum(-I.Z[A] * I.Z[B] * (I.R[A] - I.R[B])[a]
                                / np.linalg.norm(I.R[A] - I.R[B])**3
                                for B in range(m.natm) if B != A))
            k['nuc'].append(I.Z[A] * EYE[a])
    return {q: np.array(v) for q, v in k.items()}

def gradient(I, k, s, field=ZERO):
    D = s['D']; W = 0.5 * D @ s['F'] @ D
    return np.array([np.sum(D * (k['h'][x] + np.tensordot(field, k['r'][x], 1)
                                 + 0.5 * G(k['eri'][x], D))) - np.sum(W * k['S'][x])
                     + k['vnn'][x] - k['nuc'][x] @ field for x in range(len(k['S']))])

def apt(I, k, s):
    no, D, eps = I.no, s['D'], s['eps']
    o, v = s['C'][:, :no], s['C'][:, no:]
    A = hessian(I, s['C'], eps)
    Fx = np.array([h + G(e, D) for h, e in zip(k['h'], k['eri'])])
    Soo = o.T @ k['S'] @ o
    B = np.array([v.T @ (F + G(I.eri, -2 * o @ so @ o.T)) @ o - (v.T @ S @ o) * eps[:no]
                  for F, S, so in zip(Fx, k['S'], Soo)])
    rvo = v.T @ I.r @ o
    lin = lambda b: -np.linalg.solve(A, b.reshape(len(b), -1).T).T.reshape(b.shape)
    Ux, UF = lin(B), lin(rvo)
    sym = lambda t: t + t.transpose(0, 2, 1)
    Dx, DF = 2 * sym(v @ Ux @ o.T) - 2 * o @ Soo @ o.T, 2 * sym(v @ UF @ o.T)
    skel = -np.einsum('xbpq,pq->xb', k['r'], D)
    orth = 2 * np.einsum('xij,bij->xb', Soo, o.T @ I.r @ o)
    rA = -4 * np.einsum('xai,bai->xb', Ux, rvo)
    rB = -4 * np.einsum('xai,bai->xb', B, UF)
    # route B before simplification: D^F and W^F contracted in the AO basis
    WF = np.array([0.5 * (d @ s['F'] @ D + D @ s['F'] @ d + D @ (r + G(I.eri, d)) @ D)
                   for d, r in zip(DF, I.r)])
    raw = (k['nuc'] + skel - np.einsum('xpq,bpq->xb', Fx, DF)
           + np.einsum('xpq,bpq->xb', k['S'], WF))
    fixed = k['nuc'] - np.einsum('xpq,bpq->xb', k['hop'], DF)   # space-fixed basis
    base = k['nuc'] + skel + orth
    return dict(A=A, B=B, Dx=Dx, DF=DF, skel=skel, orth=orth, rA=rA, rB=rB,
                PA=base + rA, PB=base + rB, raw=raw, fixed=fixed)

asum = lambda t: t.reshape((-1, 3) + t.shape[1:]).sum(0)   # sum over atoms
row = lambda v: ' '.join('%10.6f' % (round(float(t), 6) + 0.0) for t in v)

# ---------------- test system: bent HCO+, Q = +1 ----------------
sym = ['H', 'C', 'O']
xyz = np.array([[1.2, -1.0, -1.2], [0.3, -0.2, 0.5], [0.7, 0.3, 2.5]])
I = Ints(sym, xyz, 1); s = solve(I); k = skeleton(I); p = apt(I, k, s)
lowest = np.linalg.eigvalsh(p['A'])[0]
assert abs(p['A'] - p['A'].T).max() < 1e-11 and lowest > 0
hx, fE, fD = 5e-4, 5e-4, 5e-5
P_mu, P_E, P_g, g0 = np.zeros((9, 3)), np.zeros((9, 3)), np.zeros((9, 3)), gradient(I, k, s)
for x in range(9):
    d = hx * np.eye(9)[x].reshape(3, 3)
    Ip, Im = Ints(sym, xyz + d, 1), Ints(sym, xyz - d, 1)
    sp, sm = solve(Ip, C0=s['C']), solve(Im, C0=s['C'])
    assert abs((Ip.r - Im.r) / (2 * hx) - k['r'][x]).max() < 1e-5
    assert abs((sp['E'] - sm['E']) / (2 * hx) - g0[x]) < 2e-6
    assert abs((sp['D'] - sm['D']) / (2 * hx) - p['Dx'][x]).max() < 1e-5
    P_mu[x] = (sp['mu'] - sm['mu']) / (2 * hx)
    for b in range(3):
        e = [solve(J, q * fE * EYE[b], t['C'])['E']
             for J, t in ((Ip, sp), (Im, sm)) for q in (1, -1)]
        P_E[x, b] = -(e[0] - e[1] - e[2] + e[3]) / (4 * hx * fE)
for b in range(3):
    sp, sm = solve(I, fD * EYE[b], s['C']), solve(I, -fD * EYE[b], s['C'])
    assert abs(-(sp['E'] - sm['E']) / (2 * fD) - s['mu'][b]) < 1e-6
    assert abs((sp['D'] - sm['D']) / (2 * fD) - p['DF'][b]).max() < 1e-5
    P_g[:, b] = -(gradient(I, k, sp, fD * EYE[b]) - gradient(I, k, sm, -fD * EYE[b])) / (2 * fD)
dev = [abs(p['PA'] - p['PB']).max(), abs(p['raw'] - p['PB']).max(), abs(P_mu - p['PA']).max(),
       abs(P_g - p['raw']).max(), abs(P_E - p['PB']).max()]
assert dev[0] < 1e-10 and dev[1] < 1e-10 and dev[2] < 2e-6 and dev[3] < 2e-6
assert dev[4] < 3e-5            # O(step^2) error of the four-point formula
assert abs(asum(k['S'])).max() < 1e-11 and abs(asum(p['B'])).max() < 1e-9
assert abs(asum(k['r']) - np.einsum('ab,pq->abpq', EYE, I.S)).max() < 1e-11
assert abs(asum(p['PB']) - EYE).max() < 1e-9 and abs(asum(P_E) - EYE).max() < 3e-5
print('HCO+ RHF/6-31G test, Q=+1, N=14; steps dx=%.0e bohr, dF=%.0e, %.0e au' % (hx, fE, fD))
for a, c in zip(sym, xyz):
    print('position %s (bohr):' % a, row(c))
print('E = %.8f Eh; lowest eigenvalue of A = %.5f Eh' % (s['E'], lowest))
print('APT in e; rows alpha (displacement), columns beta (dipole)')
for x in range(9):
    print('P %s %s:' % (sym[x // 3], 'xyz'[x % 3]), row(p['PB'][x]))
for a in range(3):
    print('sum_A P %s:' % 'xyz'[a], row(asum(p['PB'])[a]))
print('zz sums (e): Z, skeleton, orthonorm., response:',
      row([asum(t)[2, 2] for t in (k['nuc'], p['skel'], p['orth'], p['rB'])]))
print('max dev A-B %.1e, rawB-B %.1e (e)' % tuple(dev[:2]))
print('max dev FD dipole %.1e, FD gradient %.1e, FD energy %.1e (e)' % tuple(dev[2:]))

# ---------------- worked example: CO ----------------
def co(R):
    J = Ints(['C', 'O'], [[0, 0, 0], [0, 0, R]], 0)
    return J, solve(J)
def dEdR(R):
    J, t = co(R)
    return gradient(J, skeleton(J), t)[5]
Re = brentq(dEdR, 2.05, 2.25, xtol=1e-10)
I, s = co(Re); k = skeleton(I); p = apt(I, k, s); P = p['PB']
dR = 1e-3
kf = (dEdR(Re + dR) - dEdR(Re - dR)) / (2 * dR)
sp, sm = co(Re + dR)[1], co(Re - dR)[1]
assert abs((sp['E'] - 2 * s['E'] + sm['E']) / dR**2 - kf) < 2e-5
dmu_fd = (sp['mu'][2] - sm['mu'][2]) / (2 * dR)
assert abs(dmu_fd - P[5, 2]) < 5e-6 and abs(p['PA'] - P).max() < 1e-10
assert abs(asum(P)).max() < 1e-9 and abs(P[3, 0] - s['mu'][2] / Re) < 1e-8
u = sc.atomic_mass / sc.m_e
mC, mO = 12.0, 15.994915
mass = np.array([mC, mO]) * u; mred = mass.prod() / mass.sum()
w2, L = np.linalg.eigh(kf * np.array([[1, -1], [-1, 1]]) / np.sqrt(np.outer(mass, mass)))
omega = np.sqrt(kf / mred); dmudQ = P[5, 2] / np.sqrt(mred)
assert abs(np.sqrt(w2[1]) / omega - 1) < 1e-10
assert abs(abs(np.sum(P[[2, 5], 2] * L[:, 1] / np.sqrt(mass))) / abs(dmudQ) - 1) < 1e-8
f0 = lambda Q: np.exp(-omega * Q * Q / 2); f1 = lambda Q: Q * f0(Q)
lim = 12 / np.sqrt(omega); integ = lambda f: quad(f, -lim, lim)[0]
Q10sq = (integ(lambda Q: f1(Q) * Q * f0(Q))**2
         / (integ(lambda Q: f0(Q)**2) * integ(lambda Q: f1(Q)**2)))
assert abs(Q10sq * 2 * omega - 1) < 1e-8
a0, c = sc.physical_constants['Bohr radius'][0], 1 / sc.alpha
sig_w = 4 * np.pi**2 * omega * dmudQ**2 * Q10sq / (3 * c)
sig_nu = sig_w / (2 * np.pi * c)
inten = sc.N_A * sig_nu * a0 / 1e3
fac = sc.N_A * sc.e**2 / (12 * sc.epsilon_0 * sc.c**2 * sc.atomic_mass) / 1e3   # SI road
assert abs(fac * dmu_fd**2 / (mred / u) / inten - 1) < 2e-5
cm = sc.physical_constants['hartree-inverse meter relationship'][0] / 100
# space-fixed basis: shift the nuclei only
def mu_fixed(d):
    J = copy.copy(I); J.R = I.R + d * EYE[2]; J.h0 = I.T.copy()
    for Z, R in zip(J.Z, J.R):
        with I.mol.with_rinv_origin(R):
            J.h0 -= Z * I.mol.intor('int1e_rinv')
    return solve(J, C0=s['C'])['mu'][2]
fx, fx_fd = asum(p['fixed'])[2, 2], (mu_fixed(1e-4) - mu_fixed(-1e-4)) / 2e-4
assert abs(fx - fx_fd) < 1e-4 and abs(fx) > 1e-2
print('CO RHF/6-31G, C at origin, O on +z, %d AOs, %d x %d rotations'
      % (len(I.S), len(I.S) - I.no, I.no))
print('R_e = %.6f bohr; E = %.8f Eh' % (Re, s['E']))
print('lowest eigenvalue of A = %.5f Eh' % np.linalg.eigvalsh(p['A'])[0])
print('mu_z = %.6f e bohr; mu_z/R_e = %.6f e' % (s['mu'][2], s['mu'][2] / Re))
print('terms (e): Z, skeleton, orthonorm., response A, response B, total')
for lab, x, b in (('C zz', 2, 2), ('O zz', 5, 2), ('C xx', 0, 0), ('O xx', 3, 0)):
    print(lab, row([t[x, b] for t in (k['nuc'], p['skel'], p['orth'], p['rA'], p['rB'], P)]))
print('d mu_z/dR by finite difference (dR=%.0e bohr) = %.6f e' % (dR, dmu_fd))
print('space-fixed basis: sum_A P_zz = %.5f e (finite diff. %.5f e)' % (fx, fx_fd))
print('masses C %.6f u, O %.6f u; 1 u = %.4f m_e' % (mC, mO, u))
print('m_red = %.6f u = %.2f m_e' % (mred / u, mred))
print('force constant = %.5f Eh/bohr^2' % kf)
print('omega = %.7f Eh = %.1f cm^-1 (1 Eh = %.2f cm^-1)' % (omega, omega * cm, cm))
print('|<1|Q|0>|^2 = %.4f m_e bohr^2' % Q10sq)
print('d mu/dQ = %.6e e m_e^-1/2 = %.6f e u^-1/2' % (dmudQ, dmudQ * np.sqrt(u)))
print('c = %.6f au; pi/(3c^2) = %.6e au' % (c, np.pi / (3 * c * c)))
print('int sigma d omega = %.5e au; int sigma d nu = %.5e bohr' % (sig_w, sig_nu))
print('a0 = %.8e m; N_A = %.8e /mol' % (a0, sc.N_A))
print('conversion = %.3f km/mol per e^2/u' % fac)
print('IR intensity = %.2f km/mol' % inten)
print("ALL CHECKS PASSED")
```

It prints:

```
HCO+ RHF/6-31G test, Q=+1, N=14; steps dx=5e-04 bohr, dF=5e-04, 5e-05 au
position H (bohr):   1.200000  -1.000000  -1.200000
position C (bohr):   0.300000  -0.200000   0.500000
position O (bohr):   0.700000   0.300000   2.500000
E = -112.86737782 Eh; lowest eigenvalue of A = 0.23914 Eh
APT in e; rows alpha (displacement), columns beta (dipole)
P H x:   0.403476  -0.051670  -0.080281
P H y:  -0.070011   0.368681   0.104558
P H z:  -0.139356   0.122423   0.573606
P C x:   0.628314   0.060053   0.092023
P C y:   0.069766   0.706598  -0.015189
P C z:   0.123307  -0.024650   0.773125
P O x:  -0.031790  -0.008383  -0.011741
P O y:   0.000245  -0.075279  -0.089369
P O z:   0.016049  -0.097773  -0.346731
sum_A P x:   1.000000   0.000000   0.000000
sum_A P y:   0.000000   1.000000   0.000000
sum_A P z:   0.000000   0.000000   1.000000
zz sums (e): Z, skeleton, orthonorm., response:  15.000000 -14.000000   0.000000   0.000000
max dev A-B 7.1e-16, rawB-B 3.9e-15 (e)
max dev FD dipole 4.3e-08, FD gradient 1.1e-08, FD energy 1.3e-06 (e)
CO RHF/6-31G, C at origin, O on +z, 18 AOs, 11 x 7 rotations
R_e = 2.136659 bohr; E = -112.66722194 Eh
lowest eigenvalue of A = 0.29558 Eh
mu_z = -0.225366 e bohr; mu_z/R_e = -0.105476 e
terms (e): Z, skeleton, orthonorm., response A, response B, total
C zz   6.000000  -6.577592   1.289780   0.299877   0.299877   1.012065
O zz   8.000000  -7.422408  -1.289780  -0.299877  -0.299877  -1.012065
C xx   6.000000  -5.673820   0.017317  -0.238021  -0.238021   0.105476
O xx   8.000000  -8.326180  -0.017317   0.238021   0.238021  -0.105476
d mu_z/dR by finite difference (dR=1e-03 bohr) = -1.012065 e
space-fixed basis: sum_A P_zz = 5.76533 e (finite diff. 5.76532 e)
masses C 12.000000 u, O 15.994915 u; 1 u = 1822.8885 m_e
m_red = 6.856209 u = 12498.10 m_e
force constant = 1.35597 Eh/bohr^2
omega = 0.0104161 Eh = 2286.1 cm^-1 (1 Eh = 219474.63 cm^-1)
|<1|Q|0>|^2 = 48.0028 m_e bohr^2
d mu/dQ = -9.052872e-03 e m_e^-1/2 = -0.386515 e u^-1/2
c = 137.035999 au; pi/(3c^2) = 5.576469e-05 au
int sigma d omega = 3.93502e-06 au; int sigma d nu = 4.57017e-09 bohr
a0 = 5.29177211e-11 m; N_A = 6.02214076e+23 /mol
conversion = 974.880 km/mol per e^2/u
IR intensity = 145.64 km/mol
ALL CHECKS PASSED
```
